Apparent activation energy of oxide etching by HF and bifluoride

In a model bath of 1 mol/L HF at 25 °C, the bifluoride ion attacks silicon dioxide over a surface barrier of 0.40 eV, yet the rate of this path rises with temperature as if the barrier were 0.36 eV. With 0.5 mol/L NH4F added, the same path behaves as if its barrier were 0.41 eV. The surface reaction is the same in both baths. What differs is how the concentration of bifluoride responds to temperature, and the theorem below gives that response.

**Setting and assumptions**

Write a = [HF], f = [F⁻], h = [H⁺] and b = [HF2⁻], all in mol/L. The etch rate is the sum of two parallel first-order paths:

r = r1 + r2, r1 = k1 a, r2 = k2 b.

Each rate coefficient follows k_i = A_i exp(−E_i β), with β = 1/(k_B T) and constant A_i. The E_i are effective surface barriers, in eV per event. The species are linked by two fast equilibria:

HF ⇌ H⁺ + F⁻, h f = K1 a, enthalpy H1,

HF + F⁻ ⇌ HF2⁻, b = K2 a f, enthalpy H2.

An enthalpy is positive when the reaction, read from left to right, absorbs heat.

Two quantities are fixed by what was poured into the bath. F is the total fluoride counted in F atoms, and S is the concentration of NH4⁺ minus that of any added strong-acid anion. Hence

a + f + 2b = F, (1)

h + S = f + b. (2)

Equation (2) is electroneutrality. It leaves out OH⁻ and the conversion of NH4⁺ to ammonia, which is justified while F clearly exceeds S, at a pH below about 5. Closer to F = S it fails. For S = 0.5 mol/L, with the parameters of the worked example and a rough NH4⁺ dissociation enthalpy of 0.54 eV, including these species moves the apparent activation energy defined below by 0.0002 eV at pH 4.6, 0.004 eV at pH 5.3 and 0.07 to 0.08 eV near pH 6. A more dilute salt moves it more at the same pH: at pH 5 the shift is 0.002 eV for S = 0.01 mol/L, against 0.001 eV for S = 0.5 mol/L. The model further assumes ideal activities, constant volume, no fluoride species beyond those listed, and a surface reaction slow enough that the liquid at the wafer has the bulk composition.

Temperature responses are written with the operator

D = −d/dβ = k_B T² d/dT,

taken at fixed F and S. The second form follows from dβ/dT = −1/(k_B T²). The apparent activation energy is E_app = D ln r, which is the local slope of an Arrhenius plot. The van 't Hoff relation reads D ln K1 = H1 and D ln K2 = H2, with the enthalpies taken at the temperature considered.

**Theorem**

Let F > 0 and F > S. Under the assumptions above, with weights w1 = r1/r and w2 = r2/r,

E_app = w1 (E1 + X1) + w2 (E2 + X2), (3)

where X1 = D ln a and X2 = D ln b are

X1 = −[h(f + 2b) H1 + b(f + 2h) H2]/Δ, (4)

X2 = [h(a − f) H1 + (ah + af + fh) H2]/Δ, (5)

Δ = a(h + f + b) + f(h + b) + 4hb. (6)

The proof has three parts: the average, the existence of a smooth equilibrium, and its response to temperature.

**Lemma 1: the rate-weighted average**

For either path, ln r_i = ln A_i − E_i β + ln c_i, where c_i is a or b. Since Dβ = −1,

D ln r_i = E_i + X_i.

Because D r_i = r_i D ln r_i, the sum obeys

D ln r = (D r1 + D r2)/r = [r1(E1 + X1) + r2(E2 + X2)]/r.

This is equation (3). The weights are shares of the rate, not of the concentration, so a dilute but reactive species can dominate. ∎

**Lemma 2: the equilibrium is unique and smooth**

Fix the temperature and S, and choose a > 0. Inserting h = K1 a/f and b = K2 a f into (2), then multiplying by f, gives

(1 + K2 a) f² − S f − K1 a = 0.

The product of the two roots is negative, so one root is positive. Each a therefore belongs to one physical composition. It remains to show that one value of a fits the given F.

Let a change by a small relative amount δln a at constant K1 and K2. The equilibria give δln h = δln a − δln f and δln b = δln a + δln f. The change of (2) is then

h(δln a − δln f) = f δln f + b(δln a + δln f),

or

δln f/δln a = (h − b)/(h + f + b).

The total fluoride changes by

δF/δln a = a + 2b + (f + 2b)(h − b)/(h + f + b).

Over the common denominator, the numerator is

(a + 2b)(h + f + b) + (f + 2b)(h − b)
= ah + af + ab + 2bh + 2bf + 2b² + fh − fb + 2bh − 2b²
= a(h + f + b) + f(h + b) + 4hb = Δ.

Every term of Δ is positive, so F rises strictly with a. It starts from the larger of S and 0 as a → 0 and grows without limit. For F > 0 and F > S there is therefore one equilibrium. Since the derivative does not vanish, the equilibrium is a smooth function of temperature, and the differentiation in the theorem is legitimate. ∎

**Lemma 3: the response to temperature**

Abbreviate Y = D ln f and Z = D ln h. Taking logarithms of the equilibria and applying D gives

Z = H1 + X1 − Y,

X2 = H2 + X1 + Y. (7)

For any concentration, Dc = c D ln c. Applying D to (1) and (2), with F and S fixed, therefore gives

a X1 + f Y + 2b X2 = 0, (8)

h Z = f Y + b X2.

Substitute (7) and collect the terms in X1 and Y:

(a + 2b) X1 + (f + 2b) Y = −2b H2, (9)

(h − b) X1 − (h + f + b) Y = b H2 − h H1. (10)

To remove Y, multiply (9) by (h + f + b), multiply (10) by (f + 2b), and add. The coefficient of X1 is the combination already expanded in Lemma 2, so

Δ X1 = −2b(h + f + b) H2 + (f + 2b)(b H2 − h H1).

The coefficient of H2 is b(−2h − 2f − 2b + f + 2b) = −b(f + 2h), and that of H1 is −h(f + 2b). This proves (4).

To remove X1, multiply (9) by (h − b) and subtract (10) multiplied by (a + 2b):

Δ Y = −2b(h − b) H2 − (a + 2b)(b H2 − h H1)
= h(a + 2b) H1 − b(a + 2h) H2. (11)

Finally, insert (4) and (11) into (7). The coefficient of H1 in Δ X2 is

h(a + 2b) − h(f + 2b) = h(a − f).

The coefficient of H2 is

Δ − b(f + 2h) − b(a + 2h) = Δ − ab − fb − 4hb = ah + af + fh.

This proves (5), and with Lemma 1 the theorem. ∎

The equilibria were also solved numerically at slightly displaced temperatures, for 60 random compositions with F from 0.01 to 2 mol/L, S from −F to 0.9F, and temperatures from 285 to 340 K. The numerical slopes agreed with (4) and (5) to 1 × 10⁻⁸ eV and with (3) to 2 × 10⁻⁸ eV.

**Two baths worked through**

Both baths are at 25 °C and contain 1.0 mol/L of added HF. Bath A has no salt, so F = 1.0 and S = 0 mol/L. Bath B also has 0.5 mol/L NH4F, so F = 1.5 and S = 0.5 mol/L. The parameters are round: K1 = 7 × 10⁻⁴ mol/L, K2 = 4 L/mol, H1 = −0.13 eV, H2 = 0.03 eV, E1 = 0.30 eV and E2 = 0.40 eV. At 25 °C, k1 = 15 and k2 = 60 nm/min per mol/L.

For bath A the equilibrium is a = 0.9037, f = 0.0117, h = 0.0540 and b = 0.0423 mol/L. From (6),

Δ = 0.09765 + 0.00113 + 0.00915 = 0.1079 mol²/L².

Equations (4) and (5) become

X1 = −0.048 H1 − 0.047 H2 = 0.0063 − 0.0014 = 0.005 eV,

X2 = 0.447 H1 + 0.556 H2 = −0.058 + 0.017 = −0.041 eV.

Dissociation releases heat in this model, so warming drives protons and fluoride back into HF. The loss of free fluoride lowers bifluoride as well. This outweighs the endothermic association and reduces the apparent barrier of the bifluoride path to 0.40 − 0.041 = 0.359 eV.

The path rates are 13.55 and 2.54 nm/min, with weights 0.842 and 0.158. Hence

E_app = 0.842 × 0.3049 + 0.158 × 0.3586 = 0.313 eV,

or 30.2 kJ/mol.

For bath B the equilibrium is a = 0.636, f = 0.142, h = 0.0031 and b = 0.361 mol/L. The shifts are X1 = −0.003 eV and X2 = +0.007 eV. The path rates are 9.54 and 21.67 nm/min, with weights 0.306 and 0.694, so

E_app = 0.306 × 0.2967 + 0.694 × 0.4068 = 0.373 eV,

or 36.0 kJ/mol. A rise of 1 K from 25 °C speeds etching by 4.2 percent in bath A and by 5.0 percent in bath B.

Adding the salt raises E_app by 0.060 eV. The averages of the bare barriers, 0.316 and 0.369 eV, already differ by 0.054 eV. In this pair of baths, then, most of the change comes from the transfer of rate to the path with the higher barrier, and about 0.006 eV comes from the enthalpy terms.

**Remark 1: why the two shifts partly cancel**

The enthalpy correction to the average is w1 X1 + w2 X2. In bath A it is 0.0041 − 0.0065 = −0.0024 eV. The small weight w2 first reduces X2 = −0.041 eV to a contribution of −0.0065 eV, and the HF term then cancels more than half of that. In bath A fluoride conservation accounts for the cancellation, because free fluoride is scarce and fluorine gained by HF comes mainly from bifluoride. Where free fluoride is plentiful the two shifts can share a sign: for F = 0.012 and S = 0.010 mol/L they are X1 = +0.007 and X2 = +0.035 eV. By definition of the weights,

w1 X1 + w2 X2 = (k1 a X1 + k2 b X2)/r.

Equation (8) gives a X1 = −f Y − 2b X2, so

w1 X1 + w2 X2 = [(k2 − 2k1) b X2 − k1 f Y]/r. (12)

Making one bifluoride ion uses two fluorine atoms. If k2 were equal to 2k1, the exchange of fluorine between HF and bifluoride would leave the rate unchanged, and only the variation of free fluoride would remain. That remainder would be +0.0009 eV in bath A and +0.0021 eV in bath B. Here k2 = 4k1, so the exchange term survives as well.

The small correction to the average can still matter when a barrier is extracted from it. Suppose that E1 and the weights of bath A are known and the concentration shifts are ignored. The inferred bifluoride barrier would be

(0.31335 − 0.84223 × 0.30)/0.15777 = 0.385 eV,

which is 0.015 eV below the value of 0.40 eV put into the model. Division by the small weight w2 has enlarged the error.

**Remark 2: the buffered limit**

Let h → 0 while a, f and b stay finite, that is, let h be small beside each of them. Every term containing h then vanishes from (4) to (6):

X1 → −b f H2/(af + ab + fb),

X2 → a f H2/(af + ab + fb).

The dissociation enthalpy H1 has dropped out. Dissociation and its reverse still respond to temperature, but there are too few free protons for that response to change the amounts of HF, F⁻ and HF2⁻ appreciably. The pH itself does respond, because Z = H1 + X1 − Y retains H1. In this limit salt supplies nearly all the charge needed to balance the anions, but that alone is not enough. In a dilute bath b can be as small as h: for F = 0.012 and S = 0.010 mol/L the salt carries 99 percent of the charge, yet X1 = +0.007 eV against the limiting −0.001 eV, because H1 still dominates it.

Bath B approaches this limit: X2 = 0.0068 eV against the limiting 0.0073 eV, while X1 = −0.0033 eV is still about a fifth smaller in size than the limiting −0.00415 eV. Raising H1 by 0.1 eV, with the composition at 25 °C held fixed, changes X2 by 0.0004 eV in bath B and by 0.045 eV in bath A. This explains the contrast in the opening paragraph: in bath A, X2 is governed mainly by exothermic dissociation; in bath B, it is governed by weakly endothermic association.

**Remark 3: holding the pH fixed instead**

Suppose that strong acid or base is added at each temperature so that h stays constant. Then S, which now also counts the cation of any added base, varies; equation (2) no longer restricts the response, and Z = 0 takes its place. From (7),

Y = X1 + H1, X2 = H1 + H2 + 2X1.

Inserting both into (8) gives

a X1 + f(X1 + H1) + 2b(H1 + H2 + 2X1) = 0,

and therefore

X1 = −[(f + 2b) H1 + 2b H2]/(a + f + 4b). (13)

In bath B the shifts become X1 = +0.041 eV and X2 = −0.018 eV, both opposite in sign to those at fixed salt content. Their weighted contributions, +0.0125 and −0.0128 eV, nearly cancel, so E_app is 0.369 eV instead of 0.373 eV. An apparent energy thus belongs to a stated constraint as well as to a composition. In bath B the individual path energies reveal the constraint more clearly than their average does.

A large excess of strong acid leads to the same expressions, because h then barely responds to the fluoride equilibria. Dividing (4) to (6) by h and letting h grow at fixed a gives (13). In addition, f/a = K1/h and b/a = K1 K2 a/h tend to zero, so

X1 → 0, X2 → H1 + H2.

This is the enthalpy of the overall reaction 2HF ⇌ H⁺ + HF2⁻, here −0.10 eV. The shift of the bifluoride path is then large, but its weight tends to zero along with b/a, and E_app tends to E1.

**Remark 4: the slope over a finite temperature range**

Write ε_i = E_i + X_i. Since dr_i/dβ = −ε_i r_i and dr/dβ = −E_app r, the weights obey

dw_i/dβ = −w_i(ε_i − E_app).

Differentiating E_app = w1 ε1 + w2 ε2, and using w1 + w2 = 1, gives

dE_app/dβ = −w1 w2 (ε1 − ε2)² + w1 dX1/dβ + w2 dX2/dβ.

The first term makes E_app rise with temperature, because warming favours the path with the larger ε. In bath B it is −0.212 × 0.110² = −0.0026 eV². Between 25 and 40 °C, β falls by about 1.9 eV⁻¹, so this term alone would raise E_app by about 0.005 eV. A straight Arrhenius line fitted to the model from 20 to 60 °C has a slope of 0.377 eV, which is 0.004 eV above the local value at 25 °C. The remaining difference combines the drift of X1 and X2 with the finite width of the range; these parts have not been separated. In bath A the fitted slope exceeds the local value by only 0.0003 eV. These figures hold H1 and H2 constant over the range; a rough heat-capacity change of −140 J/(mol K) for HF dissociation turns the bath A difference to −0.0008 eV and leaves bath B at 0.004 eV.

**Where the model stands beside a real bath**

The parameters are rough values in the regime of thermally grown silicon dioxide in dilute HF and lightly buffered HF. Etchants with several mol/L of NH4F lie well beyond bath B, and the numbers here should not be carried over to them. Rough estimates show how much some of the assumptions matter in baths A and B.

Rate laws fitted over a limited concentration range can contain a small constant as a sign of curvature. If a temperature-independent constant c is added to r, the apparent energy becomes r E_app/(r + c). For a rough c = −1 nm/min this raises it by 0.021 eV in bath A and 0.012 eV in bath B, several times the enthalpy corrections of −0.0024 and +0.0037 eV. A constant that varied with temperature like r itself would cause no shift, so the temperature dependence of such a term has to be measured before corrections of a few meV to the total can be interpreted.

Other estimates depend on further assumptions. Activity coefficients from the Davies equation, applied to the equilibria only, shift E_app by +0.003 eV in bath A, enough to offset the enthalpy correction there, and by +0.0002 eV in bath B. If the bifluoride path follows the activity of HF2⁻ at the same k2, the shifts become +0.001 and −0.010 eV. Thermal expansion of the liquid, at a rough 2.6 × 10⁻⁴ per K, lowers E_app by 0.002 eV in both. Allowing H2F3⁻ to form with a rough association constant of 0.3 L/mol and no reaction enthalpy, and taking it not to etch, lowers the rate by 4 percent in bath A and 12 percent in bath B. It changes E_app by about 0.001 eV at most; with a reaction enthalpy of ±0.05 eV the change in bath B reaches 0.007 eV. The dimer (HF)2 can matter more. With a rough constant of 2.7 L/mol it holds about 60 percent of the fluorine in bath A. Taken as inert at unchanged k1 and k2, it shifts E_app by −0.004 eV in bath A and +0.015 eV in bath B at zero enthalpy, and by up to 0.044 eV for a dimerisation enthalpy of ±0.1 eV. A diffusion film 100 µm thick lowers the rate by about half a percent.

The enthalpy correction to the total is therefore smaller than several of the neglected effects. The rise of E_app with buffering kept its sign in every variant above, each taken singly, but its size follows mainly from the assumed gap E2 − E1 = 0.10 eV. With E1 = 0.35 and E2 = 0.395 eV the rise is 0.030 eV, or 0.020 eV with the constant offset. Adding the inert dimer at zero enthalpy to that last case, at unchanged k1, k2 and offset, turns the rise into a fall of 0.008 eV, so combined variants can reverse the sign. With the original barriers, an offset of −0.15(T − 292 K) nm/min per K, similar in size at 25 °C, shifts E_app by −0.057 eV in bath A and −0.027 eV in bath B. The model also takes k1 and k2 to be independent of h, although the baths differ in pH (1.3 and 2.5) and a real oxide surface can be protonated. If both paths carried a factor hⁿ, E_app would gain nZ, with Z = −0.049 eV in bath A and −0.113 eV in bath B. The rise would then be 0.028 eV for n = 1/2 and would become a fall of 0.005 eV for n = 1. A coverage factor h/(h + 0.01 mol/L) with no enthalpy of its own gives a fall of 0.019 eV, so this effect alone can reverse the sign. The value 0.060 eV belongs to the model and is not a prediction for a real bath. Of the two baths at fixed salt content, the enthalpies have their largest effect on the bifluoride path in the unbuffered one: its shift of −0.041 eV is about a tenth of its surface barrier (at fixed pH it is −0.082 eV). This shift depends on the rough inputs. It runs from −0.058 to −0.025 eV as H2 goes from 0 to 0.06 eV, and from +0.004 to −0.089 eV when the inert dimer is given an enthalpy from −0.1 to +0.1 eV. The positive shift in bath B disappears at H2 = 0. The numerical output lists the values for the two baths with the parameters of the worked example.

Table of computed values

```
temperature 298.15 K; kB*T 0.02569 eV
K1 7.0e-04 mol/L; K2 4.0 L/mol
H1 -0.13 eV; H2 0.03 eV
surface barriers E1 0.30 eV; E2 0.40 eV
k1 15, k2 60 nm/min per mol/L
bath A: HF added 1.0 mol/L, NH4F added 0.0 mol/L
bath B: HF added 1.0 mol/L, NH4F added 0.5 mol/L
quantity: bath A | bath B
[HF] mol/L: 0.90365 | 0.63574
[F-] mol/L: 0.01171 | 0.14201
[H+] mol/L: 0.05403 | 0.00313
[HF2-] mol/L: 0.04232 | 0.36112
HF path rate nm/min: 13.55479 | 9.53613
HF2- path rate nm/min: 2.53919 | 21.66747
total rate nm/min: 16.09397 | 31.20360
weight w1: 0.84223 | 0.30561
weight w2: 0.15777 | 0.69439
X1 eV: 0.00486 | -0.00332
X2 eV: -0.04136 | 0.00682
E1+X1 eV: 0.30486 | 0.29668
E2+X2 eV: 0.35864 | 0.40682
barrier-only average eV: 0.31578 | 0.36944
enthalpy correction eV: -0.00243 | 0.00373
E_app formula eV: 0.31335 | 0.37316
E_app numerical eV: 0.31335 | 0.37316
E_app kJ/mol: 30.23331 | 36.00486
fixed-pH X1 eV: 0.00921 | 0.04081
fixed-pH X2 eV: -0.08159 | -0.01838
fixed-pH E_app eV: 0.31066 | 0.36915
Arrhenius slope 20-60 C eV: 0.31363 | 0.37723
rate rise for +1 K percent: 4.16125 | 4.97717
X2 change for H1 +0.1 eV: 0.04465 | 0.00041 eV
largest test error: X 9.4e-09, E_app 1.9e-08 eV
rough inputs: K(H2F3-) 0.3 L/mol; offset -1.0 nm/min
rough inputs: expansion 2.6e-04 1/K; film 100 um
rough inputs: D 1.5e-09 m2/s; its barrier 0.18 eV
neglected effect: E_app shift eV, rate change percent (A | B)
Davies activities: +0.0027, +1.40 | +0.0002, +0.05
inert H2F3-: +0.0000, -3.57 | -0.0012, -12.13
thermal expansion: -0.0020, +0.00 | -0.0022, +0.00
diffusion film: -0.0005, -0.39 | -0.0010, -0.51
constant rate offset: +0.0208, -6.21 | +0.0124, -3.20
```
